# Soft polar modes and oxygen tilts: force balances and pressure response

## 1. Two rigid ions per cell

Take a cubic crystal with one ion of charge $+Ze$ and one of charge $-Ze$ in each cell of volume $\Omega$. Both sites have cubic symmetry, and the ions are rigid point charges. Displace the positive sublattice by $w$ relative to the negative one, in a wave of very long wavelength. What force opposes $w$?

The first contribution is short-range repulsion, which gives a restoring force $-kw$ with $k>0$.

The second is electrostatic. Each cell acquires a dipole $eZw$, so the polarization is $P=eZw/\Omega$. I use Gaussian electrostatics, in which $e^2$ is an energy times a length. The field acting on an ion has two parts.

*Macroscopic field.* For a plane wave with direction $\hat q$, the conditions $\nabla\times E=0$ and $\nabla\cdot(E+4\pi P)=0$ give $E=-4\pi\hat q(\hat q\cdot P)$. In a transverse wave $\hat q\cdot P=0$, so $E=0$.

*Local correction.* Draw a sphere around the ion, large compared with the cell and small compared with the wavelength. The dipoles inside it produce no field at the centre, because $\sum(3z^2-r^2)/r^5=0$ around a cubic site. The dipoles outside produce the macroscopic field minus the field of a uniformly polarized sphere. Such a sphere carries surface charge $P\cos\theta$, and its field at the centre is

$$-\int P\cos\theta\,\cos\theta\,d(\text{solid angle})=-\frac{4\pi P}{3}.$$

The local field is therefore $E+4\pi P/3$.

In the transverse wave the positive ion feels the force $eZ\cdot 4\pi P/3=4\pi e^2Z^2w/(3\Omega)$, directed along $w$. The static field of the undisplaced lattice adds nothing at this order: its gradient at a cubic site is isotropic, and it is traceless by Laplace's equation, so it vanishes. The transverse optical (TO) force constant is

$$K_{TO}=k-\frac{4\pi e^2Z^2}{3\Omega}.\qquad(1)$$

The frequency follows from $\omega^2=K_{TO}/\mu$, with $\mu$ the reduced mass. A soft mode is a small difference between two large terms. If the difference is negative, the undistorted crystal is unstable, and anharmonic terms, absent here, must determine the new structure.

Take a CsCl arrangement with $a=4$ Å, $Z=2$ and $k=9.00$ eV/Å$^2$. The dipolar term is 3.77 eV/Å$^2$, which leaves 5.23 eV/Å$^2$. Rigid ions with these parameters are not close to softening.

## 2. The contribution of the electrons

Now let the ions have electronic polarizabilities $\alpha_\kappa$ with sum $\alpha$. I assume that $k$ itself is unaffected by the electronic deformation. Write $t=4\pi/(3\Omega)$, and let $em$ be the total dipole of a cell. In the transverse wave the local field is $e\,t\,m$, so the induced dipoles add up to $e\alpha tm$. Then

$$m=Zw+\alpha t\,m\quad\Rightarrow\quad m=\frac{Zw}{1-\alpha t}.$$

The same denominator appears in the electronic dielectric constant $\varepsilon_\infty$. With the ions clamped and a macroscopic field $E$ present, $P=(\alpha/\Omega)(E+4\pi P/3)$. Hence $4\pi P/E=3\alpha t/(1-\alpha t)$, and

$$\varepsilon_\infty=1+\frac{3\alpha t}{1-\alpha t}=\frac{1+2\alpha t}{1-\alpha t},\qquad \varepsilon_\infty+2=\frac{3}{1-\alpha t}.$$

So $m=Z^*w$ with

$$Z^*=\frac{Z(\varepsilon_\infty+2)}{3}.$$

This is the Born charge, the dipole per unit displacement at zero macroscopic field. The force on the ionic charge is $e^2Z\,t\,m=e^2tZZ^*w$. Substituting $Z=3Z^*/(\varepsilon_\infty+2)$ gives

$$K_{TO}=k-\frac{4\pi e^2ZZ^*}{3\Omega}=k-\frac{4\pi e^2Z^{*2}}{(\varepsilon_\infty+2)\Omega}.\qquad(2)$$

Relative to rigid ions, the dipolar term has grown by the factor $Z^*/Z=(\varepsilon_\infty+2)/3$.

With polarizabilities of 2 and 6 Å$^3$, $\alpha t=4\pi\cdot 8/(3\cdot 64)=0.524$, so $\varepsilon_\infty=2.047/0.476=4.30$ and $Z^*=2\times6.30/3=4.20$. The dipolar term becomes $3.77\times2.10=7.91$ eV/Å$^2$, and

$$K_{TO}=9.00-7.91=1.09\ \text{eV/Å}^2.$$

Of the total reduction of 7.91, the electrons supply 4.14. In this example they bring the mode close to instability.

## 3. Where the factor $3\varepsilon_\infty$ belongs

A second form of the dipolar term is $4\pi e^2Z^{*2}/(3\varepsilon_\infty\Omega)$. This differs from the term in (2) unless $\varepsilon_\infty=1$. Both forms can be used, but they go with different short-range constants. The longitudinal (LO) wave shows why.

In that wave $E=-4\pi P$, so the local field is $-8\pi P/3$. This replaces $t$ by $-2t$ in the equation for $m$:

$$m=\frac{Zw}{1+2\alpha t}=\frac{Z^*w}{\varepsilon_\infty},$$

because $1+2\alpha t=\varepsilon_\infty(1-\alpha t)$. The electrostatic force is now $-2e^2tZm$, which opposes $w$. Therefore

$$K_{LO}=k+\frac{8\pi e^2ZZ^*}{3\varepsilon_\infty\Omega}=k+\frac{8\pi e^2Z^{*2}}{\varepsilon_\infty(\varepsilon_\infty+2)\Omega}.$$

Subtracting (2) gives

$$K_{LO}-K_{TO}=\frac{4\pi e^2Z^{*2}}{(\varepsilon_\infty+2)\Omega}\left(\frac{2}{\varepsilon_\infty}+1\right)=\frac{4\pi e^2Z^{*2}}{\varepsilon_\infty\Omega}.$$

Suppose we describe the long-range force as an interaction between dipoles $eZ^*w$ screened by $\varepsilon_\infty$. On this lattice it contributes $-4\pi e^2Z^{*2}/(3\varepsilon_\infty\Omega)$ to each of the two transverse waves and $+8\pi e^2Z^{*2}/(3\varepsilon_\infty\Omega)$ to the longitudinal one. These three numbers sum to zero. What remains is the same for all three waves and equals their mean:

$$k'=\frac{2K_{TO}+K_{LO}}{3},\qquad K_{TO}=k'-\frac{4\pi e^2Z^{*2}}{3\varepsilon_\infty\Omega}.\qquad(3)$$

Equating (2) and (3) relates the two short-range constants:

$$k'=k-\frac{4\pi e^2Z^{*2}}{\Omega}\left[\frac1{\varepsilon_\infty+2}-\frac1{3\varepsilon_\infty}\right]
=k-\frac{8\pi e^2(\varepsilon_\infty-1)Z^{*2}}{3\varepsilon_\infty(\varepsilon_\infty+2)\Omega}.$$

Thus $k'$ is not bare repulsion. It already contains part of the electronic response.

In the example $k'=4.95$ and the screened dipolar term is 3.87 eV/Å$^2$, again leaving 1.09. Combining the bare $k$ with the screened term would give $9.00-3.87=5.13$ eV/Å$^2$, nearly five times the correct result. The numerical check tests (2), the LO–TO difference and $k'$ against lattice sums in which the induced dipoles are solved for explicitly.

## 4. What compression does to a near-cancellation

Call the dipolar term $D$, so that $K=k-D$. Suppose that near the chosen lattice constant $k$ varies as $a^{-n}$, while the charges and $\varepsilon_\infty$ stay fixed. Then $D\propto a^{-3}$, since $\Omega\propto a^3$. Define the hardening rate as $-dK/d\ln a$, which is positive if compression stiffens the mode:

$$-\frac{dK}{d\ln a}=nk-3D=nk-3(k-K)=(n-3)k+3K.\qquad(4)$$

For $n>3$ a stable mode ($K>0$) hardens. Dividing by $K$ gives a relative rate $3+(n-3)k/K$, which is large when $K\ll k$. The two large terms change by modest fractions, but their difference changes by a large one.

The mode softens instead if $nk<3D$, that is $n<3-3K/k$, a bound just below 3 when $K\ll k$. The argument also fails if $Z^*$ and $\varepsilon_\infty$ change enough under compression to offset the growth of repulsion. The model of Section 2 shows how large this change can be. If the polarizabilities rather than $\varepsilon_\infty$ stay fixed, then $D\propto t/(1-\alpha t)$ and $-d\ln D/d\ln a=3/(1-\alpha t)=\varepsilon_\infty+2$. In the example this exponent is 6.30, and hardening requires $n>6.30\times7.91/9.00=5.5$.

## 5. One bond, two stiffnesses

To compare polar modes with tilts, consider one bond of length $r$ and pair energy $\phi(r)$. Give its ends a relative displacement with components $\delta_\parallel$ along the bond and $\delta_\perp$ across it. To second order the new length is $r+\delta_\parallel+\delta_\perp^2/(2r)$, so

$$\phi\to\phi+\phi'\delta_\parallel+\frac12\phi''\delta_\parallel^2+\frac12\frac{\phi'}{r}\delta_\perp^2.$$

The linear terms cancel between opposite bonds. For exponential repulsion with decay length $\rho$, let $f=-\phi'>0$ be the force with which the ends push each other apart. Then $\phi''=f/\rho$, and the stiffnesses are

$$\text{along: }+\frac{f}{\rho},\qquad \text{across: }-\frac{f}{r}.\qquad(5)$$

A compressed bond resists further shortening, but it lowers its energy by buckling, because sideways motion lengthens it. Pressure increases $f$ and so strengthens both effects.

## 6. A perovskite in which both occur

In cubic ABO$_3$, place B at the cell corner, A at the body centre and O$_x$, O$_y$, O$_z$ at the midpoints of the edges along $x$, $y$ and $z$. The model has rigid ions of charge $+2,+4,-2$ and masses 90, 50, 16 u. Exponential repulsion acts between nearest B–O pairs (length $a/2$, force $b$, decay length $\rho_B$) and nearest A–O pairs (length $a/\sqrt2$, force $c$, decay length $\rho_A$). Electronic polarization is left out, so the parameters represent no particular material.

There are 6 B–O and 12 A–O bonds per cell. With the Coulomb energy written as $-Me^2/a$, the derivative of the energy per cell is

$$\frac{dE}{da}=\frac{Me^2}{a^2}-3b-6\sqrt2\,c,\qquad p=-\frac{1}{3a^2}\frac{dE}{da},$$

where $p$ is the pressure. The factors arise because a B–O length changes by $da/2$ and an A–O length by $da/\sqrt2$.

I choose $a=4$ Å and $\rho_A=0.45$ Å. Three requirements then fix the other parameters: $p=0$, a polar mode at 50 cm$^{-1}$ and a tilt at 60 cm$^{-1}$. They give $b=11.059$ eV/Å, $c=1.3412$ eV/Å and $\rho_B=0.41325$ Å. The digits matter, because the soft force constants are small differences: rounding to 11.06, 1.341 and 0.413 moves the polar mode to 52 cm$^{-1}$ and the 34 cm$^{-1}$ mode of Section 10 to 42 cm$^{-1}$. The two starting frequencies are inputs, and their response to pressure is a result.

## 7. Weighing the polar mode

For polarization along $z$, the soft pattern $d$ has the displacements

$$(A,B,O_x,O_y,O_z)=(-0.399,\,-0.015,\,0.645,\,0.645,\,1).$$

The oxygens move against A, while B stays nearly at rest. The O$_z$ ion therefore moves along its bonds to B. Let $\Phi$ be the force-constant matrix at zero wavevector without a macroscopic field. The force constant of the pattern is $\kappa=d^T\Phi d$, and it splits into

$$\kappa=52.73\ (\text{repulsion})-52.33\ (\text{Coulomb})=0.40\ \text{eV/Å}^2.$$

The oxygen sites are not cubic, so the factor $4\pi/3$ of Section 1 does not apply to them. The Coulomb part is a full lattice sum and includes the static field gradients at the oxygen sites.

Which bonds supply the repulsive part? Each O$_z$ has two B neighbours along $z$, and their stretching contributes

$$\frac{2b}{\rho_B}(1.015)^2=55.2\ \text{eV/Å}^2.$$

The other short-range terms are not small individually, but they nearly cancel: B–O across gives $-9.6$, A–O along $+13.0$ and A–O across $-5.8$ eV/Å$^2$, together $-2.4$ eV/Å$^2$. The net stiffness against softening is thus close to the B–O "along" term of (5).

For the pressure response, differentiate $\Phi d=\omega^2\mathcal M d$, where $\mathcal M$ is the diagonal mass matrix, and multiply from the left by $d^T$. The terms containing the change of $d$ are $d^T\Phi\,\dot d$ and $\omega^2d^T\mathcal M\dot d$. They are equal because $\Phi$ and $\mathcal M$ are symmetric, so they cancel. To first order the pattern may be held fixed, and the rates $-d\kappa/d\ln a$ are, in eV/Å$^2$:

- repulsion: $+250.2$, of which B–O stretching gives $55.17\times a/(2\rho_B)=+267.0$;
- Coulomb: $3\times(-52.33)=-157.0$;
- total: $+93.2$.

The effective exponent of the repulsion is $n=250.2/52.73=4.745$. Regrouped as in equation (4), the same total reads $1.745\times52.73+3\times0.40=93.2$: almost all of the hardening comes from the excess of $n$ over 3. Shrinking $a$ by 1% raises $\kappa$ by about 0.93 eV/Å$^2$ at this rate, more than twice its starting value.

## 8. Weighing the tilt

In the tilt, O$_x$ moves by $u$ along $y$ and O$_y$ by $-u$ along $x$. This rotates each octahedron about $z$. Neighbouring octahedra rotate in opposite senses along all three axes, which is the R point of the zone boundary. A, B and O$_z$ stay at rest. The force constant $K_t$ per moving oxygen has three contributions.

*B–O repulsion.* Each moving oxygen has two B neighbours and moves across both bonds. By (5) this gives

$$2\left(-\frac{b}{a/2}\right)=-\frac{4b}{a}=-11.06\ \text{eV/Å}^2.$$

*A–O repulsion.* O$_x$ has four A neighbours in the directions $(0,\pm1,\pm1)/\sqrt2$. Motion along $y$ is half along and half across each bond in the squares of the components:

$$4\left[\frac12\frac{c}{\rho_A}-\frac12\frac{c\sqrt2}{a}\right]=2c\left(\frac1{\rho_A}-\frac{\sqrt2}{a}\right)=+5.01\ \text{eV/Å}^2.$$

*Coulomb forces.* The static field gradient and the coupling between moving oxygens give $C_te^2/a^3$. The lattice sum is $C_t=27.81$, hence $+6.26$ eV/Å$^2$. The positive sign is the opposite of the Coulomb sign in the polar mode.

Altogether

$$K_t=6.26-11.06+5.01=0.21\ \text{eV/Å}^2.$$

This is also a near-cancellation, but with the roles changed: B–O repulsion is now the destabilizing term.

Next, the rates. The Coulomb term gives $3\times6.26=+18.8$ eV/Å$^2$. For the B–O term, $b\propto e^{-a/(2\rho_B)}$, so $-d\ln b/d\ln a=a/(2\rho_B)=4.84$. The factor $1/a$ adds 1:

$$-\frac{d}{d\ln a}\left(-\frac{4b}{a}\right)=-\frac{4b}{a}\left(1+\frac{a}{2\rho_B}\right)=-11.06\times5.84=-64.6\ \text{eV/Å}^2.$$

For the A–O term, $-d\ln c/d\ln a=a/(\sqrt2\rho_A)=6.29$, and the term $-\sqrt2/a$ in the bracket also changes:

$$2c\left[\frac{a}{\sqrt2\rho_A}\left(\frac1{\rho_A}-\frac{\sqrt2}{a}\right)-\frac{\sqrt2}{a}\right]=+30.6\ \text{eV/Å}^2.$$

The sum is $18.8-64.6+30.6=-15.2$ eV/Å$^2$, so the tilt softens.

Comparing exponents explains the sign. The B–O term grows with exponent 5.84. The A–O term grows slightly faster, with exponent $30.6/5.01=6.1$, but it supplies less than half of the stabilizing stiffness. The Coulomb term supplies the rest and grows with exponent 3. The weighted mean for the stabilizing terms is $(18.8+30.6)/(6.26+5.01)=4.4$. Near $K_t=0$ the stabilizing and destabilizing terms are almost equal in size, so the larger exponent wins.

## 9. When the tilt rule reverses

The same comparison shows how the rule can fail: steeper A–O repulsion raises the mean exponent of the stabilizing terms. Set $\rho_A=0.30$ Å and retune the model to zero pressure and the same two frequencies, which gives $\rho_B=0.456$ Å. The rates become

$$18.8-64.7+55.6=+9.7\ \text{eV/Å}^2,$$

and the tilt hardens. The B–O contribution has hardly changed, but only because two effects of the retuning compensate in this example: its exponent $1+a/(2\rho_B)$ falls from 5.84 to 5.38, while $b$ rises from 11.06 to $64.7/5.38=12.0$ eV/Å. The larger A–O contribution reverses the sign.

This second model illustrates the balance of terms in $K_t$ only, because its cubic structure is not stable at zero pressure. Consider the doubly degenerate mode at R in which the oxygens move along their B–O bonds. Its short-range constant per oxygen is $2b/\rho_B-4\sqrt2c/a$, and its Coulomb constant is $-51.56$ eV/Å$^2$ in both models. The short-range part is 51.63 eV/Å$^2$ in the first model and, with $c=1.002$ eV/Å, 51.27 eV/Å$^2$ in the second. The force constant is therefore $+0.07$ eV/Å$^2$ in the first model but $-0.29$ eV/Å$^2$ in the second. The reversal does not depend on this instability. Tuning the polar mode to 100 cm$^{-1}$ instead, with $\rho_A=0.30$ Å, leaves $b$ and $c$ unchanged and gives $\rho_B=0.452$ Å. The doublet constant then becomes about $+0.2$ eV/Å$^2$, no mode on a grid over the zone is unstable, and the tilt rate is still about $+9$ eV/Å$^2$.

Within this class of models, the tilt softens under pressure when the growing push of the B–O bonds outweighs the growth of the A–O and Coulomb stiffness. The sign of the rate depends on the bond parameters and is not fixed by the perovskite geometry alone.

## 10. Frequencies under pressure

For the first model, with $\rho_A=0.45$ Å, the frequencies in cm$^{-1}$ are:

| Pressure (GPa) | polar | R tilt | M tilt |
|---|---|---|---|
| 0 | 50 | 60 | 69 |
| 2 | 69 | 50 | 61 |
| 4 | 82 | 38 | 52 |

In the M tilt, successive octahedra along $z$ rotate in the same sense. Its force constant falls at nearly the same rate as that of the R tilt, $-15.0$ against $-15.2$ eV/Å$^2$; because it starts higher, its frequency falls more slowly.

The R tilt reaches zero frequency at 6.7 GPa. A linear estimate comes close: $K_t$ vanishes when $\ln a$ has fallen by $0.212/15.2=0.0139$. With the bulk modulus of 159 GPa this requires $3\times159\times0.0139=6.6$ GPa, the factor 3 converting a change of length into one of volume. The closeness is partly a cancellation of two errors. At 4 GPa, where $a=3.9679$ Å and $\ln a$ has fallen by 0.0081, the linear formulas give 3.85 GPa instead of 4 and $K_t=0.089$ instead of $0.212\times(38.0/60.0)^2=0.085$ eV/Å$^2$. The pressure rises faster than linearly and $K_t$ falls faster than linearly, and these shift the critical pressure in opposite directions.

At zero pressure the model also has zone-boundary modes below its tilts: the lowest is at 34 cm$^{-1}$ at R and 48 cm$^{-1}$ at M. The mode at R is the doublet of Section 9, in which the oxygens move along their B–O bonds. Like the polar mode it is held by the "along" term of (5) and hardens under pressure, reaching 117 cm$^{-1}$ at 4 GPa. By 2 GPa the tilts are the lowest modes at both R and M.

The program tests the polar and R-tilt force constants of the first model against finite differences of total energies. It also tests the signs of the polar, R-tilt and M-tilt rates in the first model and of the R-tilt rate in the second. These checks concern the model. In a real crystal the Born charges and $\varepsilon_\infty$ change with volume, and thermal motion shifts soft frequencies through anharmonic forces. Either effect can matter when $K$ is a small difference of large terms.

## Numbers as computed

```
Diatomic: a = 4.0 A, Z = 2.0, k = 9.00 eV/A^2
Ion polarizabilities = 2.0, 6.0 A^3
Electronic dielectric constant = 4.2972; Born charge = 4.1981
Rigid-ion dipolar term = 3.7698 eV/A^2
Dipolar term with (eps+2) = 7.9131 eV/A^2
Screened term with 3 eps = 3.8653 eV/A^2
Short-range constant k' of screened form = 4.9522 eV/A^2
Lattice-sum K_TO = 1.0869, K_LO = 12.6829 eV/A^2
Perovskite charges A,B,O = 2, 4, -2
Masses A,B,O = 90, 50, 16 u
Madelung constant (energy = -M e2/a) = 49.5099
Tilt Coulomb constant C_t = 27.8149
rho_A = 0.450 A, rho_B = 0.4132 A
Bond forces: B-O = 11.0590, A-O = 1.3412 eV/A
Polar pattern A,B,O_x,O_y,O_z = -0.399 -0.015 0.645 0.645 1.000
Polar short-range part = 52.7340 eV/A^2
Polar Coulomb part = -52.3331 eV/A^2
Polar sum = 0.4009 eV/A^2
Polar curvature from total energy = 0.4009 eV/A^2
B-O stretching share of short-range part = 55.1657 eV/A^2
Rates below are -dK/d(ln a) in eV/A^2; positive = hardening
Polar rate: short-range = 250.219, Coulomb = -156.999
Polar rate: total = 93.220; B-O stretching = 266.985
Effective short-range exponent n = 4.745
R tilt Coulomb: constant = 6.2582 eV/A^2, rate = 18.775
R tilt B-O: constant = -11.0590 eV/A^2, rate = -64.581
R tilt A-O: constant = 5.0126 eV/A^2, rate = 30.558
R tilt total: constant = 0.2118 eV/A^2, rate = -15.249
R tilt constant from total energy = 0.2118 eV/A^2
M tilt rate = -15.039
P = 0 GPa: a = 4.0000 A; polar, R tilt, M tilt = 50.0, 60.0, 69.2 cm^-1
P = 2 GPa: a = 3.9836 A; polar, R tilt, M tilt = 68.9, 50.2, 61.0 cm^-1
P = 4 GPa: a = 3.9679 A; polar, R tilt, M tilt = 81.8, 38.0, 51.6 cm^-1
R tilt reaches zero at P = 6.73 GPa
Bulk modulus at zero pressure = 159.1 GPa
Lowest mode at X, P = 0 (negative = unstable): 98.2 cm^-1
Lowest mode at M, P = 0 (negative = unstable): 48.1 cm^-1
Lowest mode at R, P = 0 (negative = unstable): 33.6 cm^-1
Steep A-O model: rho_A = 0.300 A, rho_B = 0.4562 A
Steep model tilt rates Coulomb, B-O, A-O = 18.775 -64.705 55.595
Steep model total tilt rate = 9.665
```
